# Finest alignment signal period allowed by the sensor aperture

An alignment sensor lights a periodic mark of pitch $p$ at normal incidence and lets the diffraction orders $+n$ and $-n$ interfere. As the mark moves sideways, the detected intensity oscillates with period

$$\Lambda_n=\frac{p}{2n},\qquad \Lambda_n\ \ge\ \frac{\lambda}{2\,\mathrm{NA}} .$$

The lower limit contains the wavelength $\lambda$ and the numerical aperture NA, but not the pitch. The pitch decides how closely the limit is approached.

## Premises and conventions

1. The mark is periodic along $x$ with pitch $p$, uniform along $y$, and treated as unbounded. Its materials are linear and isotropic.
2. The space above the mark has refractive index 1. The $z$ axis points away from the mark.
3. The illumination is a monochromatic plane wave at normal incidence, polarised along $y$. The electric field then has a $y$ component alone, and its complex amplitude is written $U(x,z)$, with time factor $e^{-i\omega t}$ and $k=2\pi/\lambda$.
4. The mark and the incident wave determine the reflected field uniquely.
5. The sensor collects the directions with $|\sin\theta|\le \mathrm{NA}$, where $\mathrm{NA}<1$ and $\theta$ is measured from the $z$ axis, positive towards $+x$.
6. The sensor optics are linear and stay fixed while the mark is displaced by $s$ along $x$. The detector measures intensity, proportional to $|U|^2$.

## Step 1: directions of the orders

Let $U_0(x,z)$ be the reflected field for $s=0$. The incident wave does not depend on $x$, and a shift of the mark by $p$ reproduces the mark. By premise 4 the reflected field is therefore periodic in $x$, and above the mark it has the Fourier series

$$U_0(x,z)=\sum_m A_m(z)\,e^{2\pi i m x/p}.$$

The field obeys the Helmholtz equation $\partial_x^2U+\partial_z^2U+k^2U=0$. Inserting the series gives, for each integer $m$,

$$A_m''(z)+\left[k^2-\left(\frac{2\pi m}{p}\right)^2\right]A_m(z)=0 .$$

For $|m|\lambda/p<1$ the bracket is positive, and the solution that travels away from the mark is

$$A_m(z)=r_m\,e^{ik_{z,m}z},\qquad k_{z,m}=\sqrt{k^2-(2\pi m/p)^2}.$$

This is a plane wave whose $x$ wavenumber is $k\sin\theta_m=2\pi m/p$. Hence

$$\sin\theta_m=\frac{m\lambda}{p}.$$

## Step 2: the aperture condition

Order $m$ is collected if $|m|\lambda/p\le\mathrm{NA}$. Since $\sin\theta_{-n}=-\sin\theta_n$, the orders $+n$ and $-n$ are either both collected or both blocked. The pair $\pm n$, with $n\ge1$, is collected if

$$\frac{n\lambda}{p}\le \mathrm{NA}.$$

The highest collected order is the integer part

$$N=\left\lfloor\frac{p\,\mathrm{NA}}{\lambda}\right\rfloor .$$

A pair exists if $N\ge1$, which means $p\ge\lambda/\mathrm{NA}$.

## Step 3: phase of an order when the mark moves

The normally incident wave looks the same from every $x$, so displacing the mark by $s$ displaces the whole reflected field:

$$U_s(x,z)=U_0(x-s,z)=\sum_m A_m(z)\,e^{-2\pi i m s/p}\,e^{2\pi i m x/p}.$$

The amplitude of order $m$ thus acquires the factor $e^{-2\pi i m s/p}$. Its direction and its modulus do not change. Orders $+n$ and $-n$ acquire opposite phases.

## Step 4: period of the pair signal

Let the sensor overlap the two orders on the detector, with complex amplitudes $a_n$ and $a_{-n}$ for $s=0$. Both are taken as nonzero, and they include the fixed transmission of the optics. With $\varphi=2\pi n s/p$ the intensity is, up to a constant factor,

$$I_n(s)=\left|a_n e^{-i\varphi}+a_{-n}e^{i\varphi}\right|^2 .$$

Expanding the square gives

$$I_n(s)=|a_n|^2+|a_{-n}|^2+2|a_n||a_{-n}|\cos\left(\frac{4\pi n s}{p}-\delta\right),$$

where $\delta=\arg a_n-\arg a_{-n}$. The cosine repeats when its argument grows by $2\pi$, so $4\pi n\Lambda_n/p=2\pi$ and

$$\Lambda_n=\frac{p}{2n}.$$

The factor 2 comes from the opposite phases in Step 3: the relative phase of the pair runs twice as fast as the phase of either order.

## Step 5: the limit

All quantities in the aperture condition are positive, so it can be rearranged to $p/n\ge\lambda/\mathrm{NA}$. Dividing by 2 yields

$$\boxed{\ \Lambda_n=\frac{p}{2n}\ \ge\ \frac{\lambda}{2\,\mathrm{NA}}\ }$$

Equality holds if $n\lambda/p=\mathrm{NA}$, when the two orders pass exactly at the edge of the aperture.

For a given pitch with $N\ge1$, the smallest available pair period is

$$\Lambda_{\min}(p)=\frac{p}{2N}.$$

By the definition of the integer part, $N\le p\,\mathrm{NA}/\lambda<N+1$. Dividing by $N$ gives

$$1\ \le\ \frac{\Lambda_{\min}(p)}{\lambda/(2\,\mathrm{NA})}\ <\ 1+\frac1N .$$

The limit is therefore reached at the pitches $p=N\lambda/\mathrm{NA}$. Between them, $\Lambda_{\min}$ grows in proportion to $p$ until the next pair enters the aperture.

## Step 6: other combinations of orders

The limit also covers a sensor that lets all collected orders interfere. At a detector point, let $c_m$ be the amplitude contributed by order $m$ for $s=0$. Then

$$I(s)=\left|\sum_{m=-N}^{N}c_m e^{-2\pi i m s/p}\right|^2=\sum_{m,m'}c_m c_{m'}^{*}\,e^{-2\pi i(m-m')s/p}.$$

A term with $m\ne m'$ has period $p/|m-m'|$. Since $|m-m'|\le 2N$, no sinusoidal component of the signal has a period below $p/(2N)$. Summing the intensity over detector points does not alter these periods.

## Where normal incidence enters

Replace the single beam by two mutually coherent plane waves with $\sin\theta=+\sigma$ and $\sin\theta=-\sigma$, where $0\le\sigma\le\mathrm{NA}$. Keep the other premises.

For the first beam, the incident field carries the factor $e^{ik\sigma x}$. Moving the mark by $s$ is equivalent to moving the whole arrangement by $s$ and restoring the phase of the incident wave, so

$$U_s(x,z)=e^{ik\sigma s}\,U_0(x-s,z).$$

Order $m$ now has $x$ wavenumber $k\sigma+2\pi m/p$. Its phase factor is

$$e^{ik\sigma s}\,e^{-i(k\sigma+2\pi m/p)s}=e^{-2\pi i m s/p},$$

as before. Let the sensor overlap order $-n$ of the first beam with order $+n$ of the second. The signal period is again $p/(2n)$, but the outgoing sines are $\pm(\sigma-n\lambda/p)$. Collection requires $|\sigma-n\lambda/p|\le\mathrm{NA}$, which implies $n\lambda/p\le\mathrm{NA}+\sigma$ and

$$\frac{p}{2n}\ \ge\ \frac{\lambda}{2(\mathrm{NA}+\sigma)} .$$

For $\sigma=0$ this is the limit of Step 5. For $\sigma=\mathrm{NA}$ it is $\lambda/(4\,\mathrm{NA})$. The value $\lambda/(2\,\mathrm{NA})$ thus belongs to normal incidence.

## Numerical illustration

Take a sensor with $\lambda=$ 532 nm and $\mathrm{NA}=$ 0.6, and a mark with $p=$ 2 µm, at normal incidence. The ratio $p\,\mathrm{NA}/\lambda$ is 2.26, so $N=2$.

| $n$ | $\sin\theta_n=n\lambda/p$ | Pair collected | $p/(2n)$ in nm |
|---|---|---|---|
| 1 | 0.266 | yes | 1000.0 |
| 2 | 0.532 | yes | 500.0 |
| 3 | 0.798 | no | 333.3 |

The finest signal period of this mark is $\Lambda_{\min}=$ 500.0 nm, from the second-order pair. The aperture limit is $\lambda/(2\,\mathrm{NA})=$ 443.3 nm, so the mark's finest period is 1.13 times the limit. The third-order pair would give a period below the limit, and the aperture blocks it. With the second-order pair, the limit itself would be reached at a pitch of $2\lambda/\mathrm{NA}=$ 1773.3 nm.